# Direct electron access to the floor of a deep slot: a numerical check

```python
# Result under test: a field-free, infinitely long slot of width w and depth d
# passes the fraction F = (sqrt(d^2 + w^2) - d)/w of an isotropic electron
# flux directly from its entrance to its floor; F = sqrt(26) - 5 at d/w = 5.
# Symbols: aspect = d/w; lengths in tests are in units of w; thermal energies
# in units of the electron temperature T; electron mass = 1 in the tests.
# "Isotropic" means an isotropic velocity distribution, so that the flux
# through the entrance follows the cosine law.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import erf

rng = np.random.default_rng(12345)


def strings(aspect):
    """Direct floor fraction from crossed strings."""
    return np.sqrt(1 + aspect**2) - aspect


def mean_gap(spread):
    """Mean of max(0, 1-|s|) for a Gaussian sideways shift s (units of w)."""
    return (erf(1 / (spread * np.sqrt(2)))
            + spread * np.sqrt(2 / np.pi) * np.expm1(-0.5 / spread**2))


def axial_fraction(aspect, drop):
    """Floor fraction with a uniform axial field; drop = floor potential
    energy gain of an electron in units of T (negative: retarding)."""
    def integrand(energy):
        speed_sum = np.sqrt(2 * energy) + np.sqrt(2 * (energy + drop))
        return np.exp(-energy) * mean_gap(2 * aspect / speed_sum)
    return quad(integrand, max(0.0, -drop), 60, limit=300,
                points=[1.0, 5.0, 15.0])[0]


def finite_fraction(aspect, length):
    """Floor fraction of a slot of finite length (units of w), from the
    three-dimensional exchange integral between parallel rectangles."""
    def kernel(v, u):
        return (1 - u) * (1 - v / length) / (aspect**2 + u*u + v*v)**2
    value = dblquad(kernel, 0, 1, 0, length, epsabs=1e-11, epsrel=1e-9)[0]
    return 4 * aspect**2 * value / np.pi


# Inputs of the worked example (rough typical process values)
width_nm, depth_nm, length_nm = 100.0, 500.0, 5000.0
temp_ev, gas_k, pressure_torr = 3.0, 300.0, 0.01
density_cm3, ion_mass_u = 1e11, 39.95
ion_energy_ev, ion_temp_ev = 100.0, 0.05
reflect, cross_section_m2 = 0.2, 1e-19
permittivity, breakdown_mv_cm = 3.9, 10.0
barrier_ev = 6.0
aspect = depth_nm / width_nm
diagonal = np.hypot(1, aspect)
direct = strings(aspect)

# Velocity sampling: Maxwellian flux that has climbed a planar barrier
count = 3_000_000
normal_energy = rng.exponential(size=count) - barrier_ev / temp_ev
survival = np.mean(normal_energy > 0)
vz = np.sqrt(2 * normal_energy[normal_energy > 0])
vx, vy = rng.normal(size=(2, vz.size))
start = rng.random(vz.size)
landing = start + aspect * vx / vz
sampled = np.mean((landing > 0) & (landing < 1))
mean_cos = np.mean(vz / np.sqrt(vx**2 + vy**2 + vz**2))
assert abs(survival - np.exp(-barrier_ev / temp_ev)) < 1.5e-3
assert abs(mean_cos - 2 / 3) < 2e-3       # cosine law; sampling error 4e-4
assert abs(sampled - direct) < 2.5e-3     # sampling error about 5e-4


# Wall shares by integrating the projected angular law over visible angles
def seen(low, high):
    return quad(lambda angle: np.cos(angle) / 2, low, high)[0]


to_wall = quad(lambda x: seen(np.arctan2(x, aspect), np.pi / 2), 0, 1)[0]
from_wall = quad(lambda z: seen(np.arctan(z), np.pi / 2),
                 0, aspect)[0] / aspect
wall_strings = (1 + aspect - diagonal) / 2
assert abs(to_wall - wall_strings) < 1e-8
assert abs(to_wall - aspect * from_wall) < 1e-8   # reciprocity

# Exchange integral in the plane, and its three-dimensional long-slot limit
for ratio in (0.5, 1.0, 2.0, 5.0, 10.0):
    exchange = dblquad(lambda b, a: ratio**2 / 2
                       / (ratio**2 + (a - b)**2)**1.5, 0, 1, 0, 1)[0]
    assert abs(exchange - strings(ratio)) < 1e-7
# End corrections scale as 1/length, so this combination removes them
long_limit = (2 * finite_fraction(aspect, 200.0)
              - finite_fraction(aspect, 100.0))
assert abs(long_limit - direct) < 1e-5

# Entrance points: centre and edge
centre = seen(-np.arctan(0.5 / aspect), np.arctan(0.5 / aspect))
edge = seen(0, np.arctan(1 / aspect))

# Different average: crossings counted equally per solid angle
equal_angle = (2 / np.pi) * (np.arctan(1 / aspect)
                             - aspect / 2 * np.log1p(1 / aspect**2))
nx, nz = rng.normal(size=(2, 1_000_000))
equal_sampled = np.mean(np.maximum(0, 1 - aspect * np.abs(nx / nz)))
assert abs(equal_angle - equal_sampled) < 1.5e-3

# Assumed uniform axial field: zero-field limit and stepped trajectories.
# The field of the charge actually deposited is not uniform: it also makes the
# entrance negative, which can cancel or reverse the gain at a positive floor.
assert abs(axial_fraction(aspect, 0.0) - direct) < 1e-6
drop_test = 1.0 / temp_ev
particles, step = 100_000, 0.02
pz = np.sqrt(2 * rng.exponential(size=particles))
px = rng.normal(size=particles)
x, z = rng.random(particles), np.zeros(particles)
acceleration, hits = drop_test / aspect, 0
while x.size:
    z = z + pz * step + acceleration * step**2 / 2
    pz = pz + acceleration * step
    x = x + px * step
    inside = (x > 0) & (x < 1)
    hits += np.count_nonzero(inside & (z >= aspect))
    alive = inside & (z < aspect)
    x, z, px, pz = x[alive], z[alive], px[alive], pz[alive]
stepped = hits / particles
field_plus1 = axial_fraction(aspect, drop_test)
assert abs(stepped - field_plus1) < 0.006  # sampling error about 1e-3
field_plus3 = axial_fraction(aspect, 3.0 / temp_ev)
field_minus1 = axial_fraction(aspect, -1.0 / temp_ev)

# Specular wall reflection: image strips against counted wall hits
order = np.arange(1, 200)
string = lambda n: np.sqrt(aspect**2 + n**2)
bounce_share = string(order + 1) - 2 * string(order) + string(order - 1)
with_reflection = direct + np.sum(reflect**order * bounce_share)
wall_hits = np.abs(np.floor(landing))
assert abs(np.mean(wall_hits == 1) - bounce_share[0]) < 4e-3
assert abs(np.mean(reflect**wall_hits) - with_reflection) < 2.5e-3

# Ions: vertical energy plus a small sideways temperature
ion_spread = aspect * np.sqrt(ion_temp_ev / (2 * ion_energy_ev))
ion_direct = mean_gap(ion_spread)
ion_shift = ion_spread * rng.normal(size=500_000)
ion_landing = rng.random(500_000) + ion_shift
ion_sampled = np.mean((ion_landing > 0) & (ion_landing < 1))
assert abs(ion_direct - ion_sampled) < 2e-3
assert ion_direct > direct

# Sizes of neglected effects for the example. The charging time and charge
# count are for a planar layer with 1 V across the slot depth. The real floor is
# a strip only w wide; in an isolated slot, 1 V between floor and entrance takes
# several times more charge and time.
finite = finite_fraction(aspect, length_nm / width_nm)
hole = finite_fraction(aspect, 1.0)
e = const.e
ion_speed = np.sqrt(temp_ev * e / (ion_mass_u * const.atomic_mass))
current = np.exp(-0.5) * density_cm3 * 1e6 * e * ion_speed
field = 1.0 / (depth_nm * 1e-9)
surface_charge = const.epsilon_0 * permittivity * field
charge_time = surface_charge / (current * (ion_direct - direct))
charges = surface_charge * (width_nm * 1e-9)**2 / e
gas_density = pressure_torr * const.torr / (const.k * gas_k)
free_path = 1 / (gas_density * cross_section_m2)
wavelength = const.h / np.sqrt(2 * const.m_e * temp_ev * e)

print(f"slot width                         {width_nm:.0f} nm")
print(f"slot depth                         {depth_nm:.0f} nm")
print(f"depth-to-width ratio               {aspect:.1f}")
print(f"diagonal string                    {diagonal*width_nm:.2f} nm")
print(f"direct floor fraction              {direct:.6f}")
print(f"direct floor percentage            {100*direct:.2f} %")
print(f"share of each side wall            {wall_strings:.6f}")
print(f"wall-to-entrance fraction          {from_wall:.6f}")
print(f"floor fraction, entrance centre    {centre:.6f}")
print(f"floor fraction, entrance edge      {edge:.6f}")
print(f"deep-slot estimate w/(2d)          {1/(2*aspect):.6f}")
for ratio in (1, 2, 10):
    print(f"floor fraction at ratio {ratio:<2d}         {strings(ratio):.6f}")
print(f"equal-per-solid-angle average      {equal_angle:.6f}")
print(f"electron temperature               {temp_ev:.1f} eV")
print(f"test sheath barrier                {barrier_ev:.1f} eV")
print(f"flux surviving barrier, sampled    {survival:.4f}")
print(f"mean cosine after barrier, sampled {mean_cos:.4f}")
print(f"floor fraction, sampled            {sampled:.4f}")
print(f"long-slot 3D integral              {long_limit:.6f}")
print(f"ion vertical energy                {ion_energy_ev:.0f} eV")
print(f"ion sideways temperature           {ion_temp_ev:.2f} eV")
print(f"direct ion fraction                {ion_direct:.4f}")
print(f"floor fraction, uniform field +1 V {field_plus1:.4f}")
print(f"same, stepped trajectories         {stepped:.4f}")
print(f"floor fraction, uniform field +3 V {field_plus3:.4f}")
print(f"floor fraction, uniform field -1 V {field_minus1:.4f}")
print(f"plasma density                     {density_cm3:.1e} cm^-3")
print(f"ion mass                           {ion_mass_u:.2f} u")
print(f"ion current density                {current*0.1:.2f} mA/cm2")
print(f"relative permittivity, rough       {permittivity:.1f}")
print(f"planar-layer time, 1 V over depth  {charge_time*1e6:.1f} us")
print(f"field at 1 V over depth            {field*1e-8:.3f} MV/cm")
print(f"SiO2 breakdown field, rough        {breakdown_mv_cm:.0f} MV/cm")
print(f"planar-layer charges per w x w     {charges:.1f}")
print(f"wall reflection probability, rough {reflect:.1f}")
print(f"share with one wall hit            {bounce_share[0]:.4f}")
print(f"floor total with reflection        {with_reflection:.4f}")
print(f"finite slot length                 {length_nm:.0f} nm")
print(f"floor fraction, finite slot        {finite:.4f}")
print(f"floor fraction, square hole        {hole:.4f}")
print(f"gas pressure                       {pressure_torr:.2f} Torr")
print(f"gas temperature                    {gas_k:.0f} K")
print(f"collision cross-section, rough     {cross_section_m2:.0e} m^2")
print(f"electron mean free path            {free_path*100:.1f} cm")
print(f"depth / mean free path             {depth_nm*1e-9/free_path:.1e}")
print(f"electron wavelength at 3 eV        {wavelength*1e9:.2f} nm")
print("checks complete")
```

It prints:

```
slot width                         100 nm
slot depth                         500 nm
depth-to-width ratio               5.0
diagonal string                    509.90 nm
direct floor fraction              0.099020
direct floor percentage            9.90 %
share of each side wall            0.450490
wall-to-entrance fraction          0.090098
floor fraction, entrance centre    0.099504
floor fraction, entrance edge      0.098058
deep-slot estimate w/(2d)          0.100000
floor fraction at ratio 1          0.414214
floor fraction at ratio 2          0.236068
floor fraction at ratio 10         0.049876
equal-per-solid-angle average      0.063244
electron temperature               3.0 eV
test sheath barrier                6.0 eV
flux surviving barrier, sampled    0.1351
mean cosine after barrier, sampled 0.6664
floor fraction, sampled            0.0991
long-slot 3D integral              0.099018
ion vertical energy                100 eV
ion sideways temperature           0.05 eV
direct ion fraction                0.9369
floor fraction, uniform field +1 V 0.1103
same, stepped trajectories         0.1102
floor fraction, uniform field +3 V 0.1263
floor fraction, uniform field -1 V 0.0791
plasma density                     1.0e+11 cm^-3
ion mass                           39.95 u
ion current density                2.62 mA/cm2
relative permittivity, rough       3.9
planar-layer time, 1 V over depth  3.2 us
field at 1 V over depth            0.020 MV/cm
SiO2 breakdown field, rough        10 MV/cm
planar-layer charges per w x w     4.3
wall reflection probability, rough 0.2
share with one wall hit            0.1871
floor total with reflection        0.1440
finite slot length                 5000 nm
floor fraction, finite slot        0.0927
floor fraction, square hole        0.0124
gas pressure                       0.01 Torr
gas temperature                    300 K
collision cross-section, rough     1e-19 m^2
electron mean free path            3.1 cm
depth / mean free path             1.6e-05
electron wavelength at 3 eV        0.71 nm
checks complete
```
